# Power-Law Diffuse X-Ray Scattering from Capillary Waves on a Liquid Surface: a numerical check

```python
# Diffuse X-ray scattering of a liquid surface roughened by thermal capillary waves.
# Result under test, for 0 < eta < 2, kappa << q << Q and (q/Q)^(2-eta) << 1
# (near eta = 2 the last condition needs q very far below Q):
#   S(q) = (2 pi eta / q^2) (q/Q)^eta C(eta),   eta = kB T qz^2 / (2 pi gamma),
#   C(eta) = exp(-gammaE eta) Gamma(1-eta/2) / Gamma(1+eta/2).
# S: surface structure factor per area; q: in-plane, qz: vertical momentum transfer;
# gamma: surface tension; kappa: gravity wavenumber; Q: molecular cutoff wavenumber.
import numpy as np
from scipy import constants as const, fft, integrate, optimize
from scipy.special import gamma as Gamma, j0, j1, k0

GAMMA_E = np.euler_gamma
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def panel_integral(f, edges):
    """Gauss-Legendre quadrature on consecutive panels."""
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return float(np.sum(half * WEIGHTS * f(mid + half * NODES)))


def prefactor(eta):
    return np.exp(-GAMMA_E * eta) * Gamma(1 - eta / 2) / Gamma(1 + eta / 2)


def power_law(q, eta, cutoff):
    return 2 * np.pi * eta / q**2 * (q / cutoff)**eta * prefactor(eta)


# ---------------- example parameters (rough, regime of water) ----------------
T = 300.0                 # K
tension = 0.070           # N/m
mass_density = 1000.0     # kg/m^3
electron_density = 330.0  # 1/nm^3
Q = 10.0                  # 1/nm
wavelength = 0.1          # nm
qz = 5.0                  # 1/nm
q_res = 1e-3              # 1/nm, radius of detector acceptance
slit = 0.1                # 1/nm, half-length of slit
compressibility = 5e-10   # 1/Pa
attenuation = 3e6         # nm

kT = const.k * T
r_e = const.physical_constants['classical electron radius'][0] * 1e9
length2 = kT / (2 * np.pi * tension) * 1e18      # nm^2, eta = length2 * qz^2
eta = length2 * qz**2
kappa_m = np.sqrt(mass_density * const.g / tension)
kappa = kappa_m * 1e-9
k = 2 * np.pi / wavelength
sin_a = qz / (2 * k)
cos_a = np.sqrt(1 - sin_a**2)

# ---------------- thermal variance of one wave, with the true area ------------
mode_errors = []
for side, waves in ((100e-9, 4), (0.05, 1)):
    wave_q = 2 * np.pi * waves / side
    phase = 2 * np.pi * np.arange(64) / 64 + 0.01
    expected = 2 * kT / (side**2 * (tension * wave_q**2 + mass_density * const.g))
    amp = np.linspace(-9, 9, 2001)[:, None] * np.sqrt(expected)
    slope2 = (amp * wave_q * np.sin(phase))**2
    extra_area = slope2 / (np.sqrt(1 + slope2) + 1)
    energy = side**2 * np.mean(tension * extra_area + 0.5 * mass_density
                               * const.g * (amp * np.cos(phase))**2, axis=1)
    boltz = np.exp(-energy / kT)
    variance = np.sum(amp[:, 0]**2 * boltz) / np.sum(boltz)
    mode_errors.append(abs(variance / expected - 1))
assert max(mode_errors) < 1e-4

# ---------------- height correlations from the sum over waves ----------------
X = 2000.0
edges = np.concatenate(([0.0], np.geomspace(1e-6, 1, 40), np.linspace(1, X, 2000)[1:]))
log_direct = panel_integral(lambda x: (1 - j0(x)) * x / (x**2 + 1e-6), edges)
log_formula = np.log(X / 2) + GAMMA_E
assert abs(log_direct - log_formula) < 1e-4      # cutoff ripple is about X^-1.5
k0_direct = panel_integral(lambda x: j0(x) * x / (x**2 + 1), edges)
assert abs(k0_direct - k0(1.0)) < 1e-4


# ---------------- structure factor with gravity, lengths in 1/kappa -----------
def radial_edges(q):
    start = 0.5 / q
    return np.concatenate((np.geomspace(1e-14, start, 80),
                           np.linspace(start, 40, int(20 * q) + 2)[1:]))


def direct_structure(q, eta_):
    return 2 * np.pi * panel_integral(
        lambda x: x * j0(q * x) * np.expm1(eta_ * k0(x)), radial_edges(q))


def direct_fraction(q, eta_):
    return 1 + panel_integral(
        lambda x: q * j1(q * x) * np.expm1(eta_ * k0(x)), radial_edges(q))


structure_errors, fraction_errors = [], []
for eta_ in (eta, 0.8, 1.5):
    s_dir = direct_structure(300.0, eta_)
    structure_errors.append(abs(s_dir / power_law(300.0, eta_, 1.0) - 1))
    f_dir = direct_fraction(300.0, eta_)
    fraction_errors.append(abs(f_dir / (300.0**eta_ * prefactor(eta_)) - 1))
assert max(structure_errors) < 1e-3              # corrections are of order 1/300^2
assert max(fraction_errors) < 1e-3
direct_exponent = np.log(direct_structure(300.0, eta)
                         / direct_structure(100.0, eta)) / np.log(3.0)
assert abs(direct_exponent - (eta - 2)) < 2e-3

# ---------------- random thermal surfaces, scattered numerically -------------
rng = np.random.default_rng(7)
N, samples, eta_mc, Q_mc = 512, 60, 0.5, 2.5
axis = 2 * np.pi * np.fft.fftfreq(N)
q_grid = np.hypot(axis[:, None], axis[None, :])
kappa_mc = 1.5 * 2 * np.pi / N
spectrum = np.where(q_grid < Q_mc, 2 * np.pi * eta_mc / (q_grid**2 + kappa_mc**2), 0)
root = np.sqrt(spectrum)
S_mc = np.zeros((N, N))
for _ in range(samples):
    phase_field = fft.ifft2(fft.fft2(rng.standard_normal((N, N))) * root).real
    S_mc += np.abs(fft.fft2(np.exp(-1j * phase_field)))**2 / N**2 / samples
ring_low = (q_grid > 0.2) & (q_grid < 0.3)
ring_high = (q_grid > 0.6) & (q_grid < 0.8)
ring_mid = (q_grid > 0.25) & (q_grid < 0.5)
mc_ratio = np.mean(S_mc[ring_mid] / power_law(q_grid[ring_mid], eta_mc, Q_mc))
reduced = [np.mean((q_grid**2 * S_mc)[ring]) for ring in (ring_low, ring_high)]
log_q = [np.mean(np.log(q_grid[ring])) for ring in (ring_low, ring_high)]
mc_exponent = np.log(reduced[1] / reduced[0]) / (log_q[1] - log_q[0]) - 2
assert abs(mc_ratio - 1) < 0.03                  # noise plus finite kappa/q and q/Q
assert abs(mc_exponent - (eta_mc - 2)) < 0.05


# ---------------- detector-angle integral against Fresnel reflectivity -------
def exit_angles(qx, qy):
    py = k * cos_a + qy
    return np.sqrt(1 - (qx**2 + py**2) / k**2), np.arctan2(qx, py)


u = 0.5 * (NODES + 1)[:, None]
theta = (2 * np.pi * (np.arange(48) + 0.5) / 48)[None, :]
q_pol = q_res * u**(1 / eta)
qx, qy = q_pol * np.cos(theta), q_pol * np.sin(theta)
step = 1e-5
sxp, pxp = exit_angles(qx + step, qy)
sxm, pxm = exit_angles(qx - step, qy)
syp, pyp = exit_angles(qx, qy + step)
sym, pym = exit_angles(qx, qy - step)
solid = np.abs((sxp - sxm) * (pyp - pym) - (syp - sym) * (pxp - pxm)) / (4 * step**2)
qz_loc = k * (sin_a + exit_angles(qx, qy)[0])
S_loc = power_law(q_pol, length2 * qz_loc**2, Q)
per_sr = (r_e * electron_density)**2 * S_loc / (qz_loc**2 * sin_a)
integrand = per_sr * solid * q_pol**(2 - eta) * q_res**eta / eta
R_angles = np.sum(0.5 * WEIGHTS[:, None] * integrand) * 2 * np.pi / 48
qc = np.sqrt(16 * np.pi * r_e * electron_density)
qz_in = np.sqrt(qz**2 - qc**2)
R_fresnel = ((qz - qz_in) / (qz + qz_in))**2
collected = (q_res / Q)**eta * prefactor(eta)
assert abs(R_angles / (R_fresnel * collected) - 1) < 5e-3   # refraction ~ (qc/qz)^2


# ---------------- slit integration -------------------------------------------
def slit_integral(q_y, half_length):
    top = np.arcsinh(half_length / q_y)
    return 2 * q_y**(eta - 1) * integrate.quad(
        lambda v: np.cosh(v)**(eta - 1), 0, top, epsabs=1e-12, limit=200)[0]


slit_factor = np.sqrt(np.pi) * Gamma((1 - eta) / 2) / Gamma(1 - eta / 2)
for q_y in (1e-3, 1e-2):
    wide = slit_integral(q_y, 1e15 * q_y)
    assert abs(wide / (slit_factor * q_y**(eta - 1)) - 1) < 1e-6
slit_exponent = np.log(slit_integral(1.01e-3, slit)
                       / slit_integral(0.99e-3, slit)) / np.log(1.01 / 0.99)

# ---------------- no diverging peak above eta = 2 -----------------------------
x = np.linspace(0, 4000, 200001)
growth = np.zeros_like(x)
growth[1:] = (1 - j0(x[1:])) / x[1:]
growth = integrate.cumulative_trapezoid(growth, x, initial=0)


def cutoff_structure(q_over_Q, eta_):
    return 2 * np.pi * integrate.trapezoid(
        x * j0(q_over_Q * x) * np.exp(-eta_ * growth), x)


flat_ratio = cutoff_structure(0.01, 3.0) / cutoff_structure(0.02, 3.0)
assert abs(flat_ratio - 1) < 0.05

# ---------------- worked example and neglected effects -----------------------
sigma = np.sqrt(length2 / 2 * np.log(1 + (Q / kappa)**2))
bulk = compressibility * kT * 1e27 * attenuation * sin_a / 2     # nm^4
q_cross = np.exp(optimize.brentq(
    lambda lq: np.log(power_law(np.exp(lq), eta, Q) / qz**2 / bulk), -12, 1))
omega_Q = np.sqrt(tension * (Q * 1e9)**3 / mass_density)
quantum = const.hbar * omega_Q / kT
cos_b = cos_a - 0.01 / k
qz_moved = k * (sin_a + np.sqrt(1 - cos_b**2))

print(f"temperature {T:.0f} K, tension {tension*1e3:.0f} mN/m, density {mass_density:.0f} kg/m^3")
print(f"electron density {electron_density:.0f} nm^-3, cutoff Q {Q:.0f} nm^-1")
print(f"wavelength {wavelength:.1f} nm, qz {qz:.1f} nm^-1")
print(f"incidence angle {np.degrees(np.arcsin(sin_a)):.3f} deg")
print(f"thermal energy kB T {kT:.4e} J")
print(f"kB T/(2 pi gamma) {length2:.6f} nm^2")
print(f"eta {eta:.4f}; C(eta) {prefactor(eta):.5f}")
print(f"exponent, both components resolved {eta-2:.4f}")
print(f"exponent, ideal wide slit {eta-1:.4f}; slit factor {slit_factor:.4f}")
for value in (2.5, 10.0):
    print(f"eta at qz {value:.1f} nm^-1: {length2*value**2:.4f}")
print(f"qz where eta = 1: {np.sqrt(1/length2):.2f} nm^-1")
print(f"qz where eta = 2: {np.sqrt(2/length2):.2f} nm^-1")
print(f"gravity wavenumber kappa {kappa:.3e} nm^-1; 1/kappa {1e3/kappa_m:.2f} mm")
print(f"rms roughness, all waves {sigma:.3f} nm")
print(f"true specular weight (kappa/Q)^eta {(kappa/Q)**eta:.4f}")
print(f"critical qc {qc:.4f} nm^-1; Fresnel reflectivity {R_fresnel:.3e}")
print(f"acceptance q_r {q_res:.0e} nm^-1: collected R/R_F {collected:.4f}")
print(f"collected reflectivity {R_fresnel*collected:.3e}; from angles {R_angles:.3e}")
for q in (1e-4, 1e-3, 1e-2, 1e-1):
    S = power_law(q, eta, Q)
    rate = (r_e * electron_density)**2 * S / (qz**2 * sin_a)
    print(f"q {q:.0e} nm^-1: S {S:.3e} nm^2, {rate:.3e} per sr, bulk/surface {bulk*qz**2/S:.2e}")
print("--- tests")
print(f"wave variance, largest relative error {max(mode_errors):.1e}")
print(f"log growth: direct {log_direct:.5f}, formula {log_formula:.5f}")
print(f"K0(1): direct {k0_direct:.5f}, function {k0(1.0):.5f}")
print(f"S with gravity, largest relative error {max(structure_errors):.1e}")
print(f"collected fraction, largest relative error {max(fraction_errors):.1e}")
print(f"exponent from direct integral {direct_exponent:.4f}")
print(f"random surfaces: {samples} of {N} x {N} points, eta {eta_mc:.1f}")
print(f"random surfaces: S/formula {mc_ratio:.4f}, exponent {mc_exponent:.3f}")
print(f"eta = 3: S(0.01 Q)/S(0.02 Q) {flat_ratio:.4f}")
print("--- neglected effects")
print(f"gravity (kappa/q)^2 at q 1e-4 nm^-1: {(kappa/1e-4)**2:.1e}")
print(f"refraction: Fresnel/(qc/2qz)^4 {R_fresnel/(qc/(2*qz))**4:.5f}")
print(f"quantum: hbar omega/kB T at Q {quantum:.3f}, variance change {quantum/2/np.tanh(quantum/2)-1:.2e}")
print(f"cutoff doubled: S times {2**-eta:.4f}")
print(f"slit half-length {slit:.1f} nm^-1: exponent at qy 1e-3 nm^-1 {slit_exponent:.4f}")
print(f"detector moved alone to |qy| 0.01 nm^-1: qz {qz_moved:.3f} nm^-1, eta {length2*qz_moved**2:.4f}")
print(f"bulk: compressibility {compressibility:.0e} Pa^-1, attenuation length {attenuation*1e-6:.0f} mm")
print(f"bulk equals surface signal at q {q_cross:.4f} nm^-1")
print("every check passed")
```

It prints:

```
temperature 300 K, tension 70 mN/m, density 1000 kg/m^3
electron density 330 nm^-3, cutoff Q 10 nm^-1
wavelength 0.1 nm, qz 5.0 nm^-1
incidence angle 2.280 deg
thermal energy kB T 4.1419e-21 J
kB T/(2 pi gamma) 0.009417 nm^2
eta 0.2354; C(eta) 1.00132
exponent, both components resolved -1.7646
exponent, ideal wide slit -0.7646; slit factor 3.8020
eta at qz 2.5 nm^-1: 0.0589
eta at qz 10.0 nm^-1: 0.9417
qz where eta = 1: 10.30 nm^-1
qz where eta = 2: 14.57 nm^-1
gravity wavenumber kappa 3.743e-07 nm^-1; 1/kappa 2.67 mm
rms roughness, all waves 0.401 nm
true specular weight (kappa/Q)^eta 0.0178
critical qc 0.2162 nm^-1; Fresnel reflectivity 2.189e-07
acceptance q_r 1e-03 nm^-1: collected R/R_F 0.1145
collected reflectivity 2.507e-08; from angles 2.502e-08
q 1e-04 nm^-1: S 9.850e+06 nm^2, 8.563e+00 per sr, bulk/surface 3.14e-04
q 1e-03 nm^-1: S 1.694e+05 nm^2, 1.473e-01 per sr, bulk/surface 1.82e-02
q 1e-02 nm^-1: S 2.913e+03 nm^2, 2.532e-03 per sr, bulk/surface 1.06e+00
q 1e-01 nm^-1: S 5.009e+01 nm^2, 4.355e-05 per sr, bulk/surface 6.17e+01
--- tests
wave variance, largest relative error 1.3e-05
log growth: direct 7.48496, formula 7.48497
K0(1): direct 0.42103, function 0.42102
S with gravity, largest relative error 2.1e-05
collected fraction, largest relative error 2.0e-05
exponent from direct integral -1.7644
random surfaces: 60 of 512 x 512 points, eta 0.5
random surfaces: S/formula 0.9892, exponent -1.521
eta = 3: S(0.01 Q)/S(0.02 Q) 1.0074
--- neglected effects
gravity (kappa/q)^2 at q 1e-4 nm^-1: 1.4e-05
refraction: Fresnel/(qc/2qz)^4 1.00187
quantum: hbar omega/kB T at Q 0.213, variance change 3.78e-03
cutoff doubled: S times 0.8494
slit half-length 0.1 nm^-1: exponent at qy 1e-3 nm^-1 -0.7804
detector moved alone to |qy| 0.01 nm^-1: qz 5.240 nm^-1, eta 0.2585
bulk: compressibility 5e-10 Pa^-1, attenuation length 3 mm
bulk equals surface signal at q 0.0097 nm^-1
every check passed
```
